# Peak position and width of a current transient's logarithmic derivative: a numerical check

```python
"""Result under test: if I(t) = I_inf - A exp(-t/tau), then |dI/dlog10(t)|
peaks at t = tau, with height |A| ln(10)/exp(1), and has a full width at half
maximum of log10(x2/x1), about 1.06 decades, where x exp(-x) = 1/(2 exp(1)).
tau = 1/(emission rate + capture rate) is the relaxation time of the trap,
A the current amplitude, I_inf the final current, x = t/tau.
Example: rough typical GaN transistor with one acceptor-like electron trap.
Internal units are SI; printed units are those of device engineering.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

q, hbar, kB = const.e, const.hbar, const.k

# Example inputs
temperature, hot_temperature = 300.0, 400.0
trap_depth = 0.55 * q
cross_section = 1e-15 * 1e-4
mass = 0.20 * const.m_e
permittivity = 9.0 * const.epsilon_0
channel_density = 8e12 * 1e4
trapped_density = 2e11 * 1e4
mobility = 1500e-4
channel_length = 5e-6
contact_resistance = 1.0e-3       # ohm m, both contacts together
drain_voltage = 0.2
thermal_resistance = 10e-3        # K m/W
saturation_velocity = 1.5e5
energy_spread = 0.020 * q         # standard deviation
static_field = 0.1e8              # V/m
kT = kB * temperature


def emission_rate(T):
    flux = 2 * mass * (kB * T)**2 / (np.pi**2 * hbar**3)
    return cross_section * flux * np.exp(-trap_depth / (kB * T))


def measure_peak(times, current):
    """Peak time, peak slope per decade and width in decades from samples."""
    decades = np.log10(times)
    slope = CubicSpline(decades, current).derivative()
    sign = np.sign(current[-1] - current[0])
    best = int(np.argmax(sign * slope(decades)))
    found = minimize_scalar(lambda u: -sign * slope(u), method="bounded",
                            bounds=(decades[best - 2], decades[best + 2]),
                            options={"xatol": 1e-9})
    top, height = found.x, -found.fun

    def excess(u):
        return sign * slope(u) - height / 2

    left = brentq(excess, decades[0], top)
    right = brentq(excess, top, decades[-1])
    return 10**top, sign * height, right - left


def integrate_occupation(rate_out, rate_in, start, times, time_scale):
    """Filled fraction from the rate equation, with no closed form used."""
    def change(t, f):
        return [-rate_out(f[0]) * f[0] + rate_in * (1 - f[0])]
    result = solve_ivp(change, (0, times[-1]), [start], t_eval=times,
                       method="DOP853", rtol=1e-10, atol=1e-13,
                       max_step=0.1 * time_scale)
    assert result.success
    return result.y[0]


# Closed-form width
x_early = -lambertw(-0.5 / np.e, 0).real
x_late = -lambertw(-0.5 / np.e, -1).real
width = np.log10(x_late / x_early)
early_side, late_side = -np.log10(x_early), np.log10(x_late)
assert early_side > late_side

# Emission rate and balance density against integrals over band states
rate = emission_rate(temperature)
tau = 1 / rate
tau_hot = 1 / emission_rate(hot_temperature)


def state_density(E):
    return (2 * mass / hbar**2)**1.5 * np.sqrt(E) / (2 * np.pi**2)


for T in (temperature, hot_temperature):
    thermal = kB * T
    flux_scale = state_density(thermal) * np.sqrt(2 * thermal / mass) * thermal
    integral = quad(lambda s: state_density(s * thermal)
                    * np.sqrt(2 * s * thermal / mass) * thermal
                    * np.exp(-s) / flux_scale, 0, 60)[0] * flux_scale
    direct = cross_section * integral * np.exp(-trap_depth / thermal)
    assert abs(direct / emission_rate(T) - 1) < 1e-7
mean_speed = np.sqrt(8 * kT / (np.pi * mass))
balance_density = rate / (cross_section * mean_speed)
density_scale = state_density(kT) * kT
band_density = density_scale * quad(
    lambda s: state_density(s * kT) * kT * np.exp(-s) / density_scale,
    0, 60)[0]
assert abs(band_density * np.exp(-trap_depth / kT)
           / balance_density - 1) < 1e-6

# Channel current and its first-order amplitude
channel_resistance = channel_length / (q * mobility * channel_density)
total_resistance = channel_resistance + contact_resistance
final_current = drain_voltage / total_resistance
density_ratio = trapped_density / channel_density
amplitude = (final_current * density_ratio
             * channel_resistance / total_resistance)
peak_height = amplitude * np.log(10) / np.e

# Peak and width from numerical transients: emission, recapture, filling
times = tau * np.logspace(-4, 2, 1201)
for capture, start in ((0.0, 1.0), (0.25 * rate, 1.0), (3 * rate, 0.0)):
    filled = integrate_occupation(lambda f: rate, capture, start, times, tau)
    t_peak, height, measured_width = measure_peak(
        times, final_current - amplitude * filled)
    lifetime = 1 / (rate + capture)
    jump = amplitude * (start - capture * lifetime)
    assert abs(t_peak / lifetime - 1) < 1e-3
    assert abs(measured_width - width) < 1e-3
    assert abs(height / (jump * np.log(10) / np.e) - 1) < 1e-3
    if capture == 0:
        numerical_peak, numerical_width = t_peak, measured_width
        emptied_only = filled
area = quad(lambda u: np.exp(u - np.exp(u)), -40, 5)[0]
assert abs(area - 1) < 1e-7

# Complete series circuit instead of its first-order form
circuit_current = drain_voltage / (
    contact_resistance
    + channel_resistance / (1 - density_ratio * emptied_only))
circuit_peak, circuit_height, circuit_width = measure_peak(
    times, circuit_current)
assert abs(circuit_peak / tau - 1) < 0.02
assert abs(circuit_width - width) < 0.01
assert abs(circuit_height / peak_height - 1) < 0.02

# Gaussian spread of trap depth
nodes, weights = np.polynomial.hermite.hermgauss(60)
spread_taus = tau * np.exp(np.sqrt(2) * nodes * energy_spread / kT)
spread_filled = np.exp(-times[:, None] / spread_taus) @ weights
spread_filled /= np.sqrt(np.pi)
spread_peak, _, spread_width = measure_peak(times, -spread_filled)
assert spread_width > width

# One-dimensional semiclassical tunnelling through a triangular barrier.
# At these fields most of the enhancement comes from actions below 1, where
# the formula is invalid, so it greatly overstates the effect. The exact
# thermal weight of band states at a neutral short-range trap is
# exp((q F hbar)^2 / (24 m (kT)^3)): 1.015 at 0.040 MV/cm, 1.096 at 0.10 MV/cm.
# With it the fading field gives a peak at 0.994 tau and a width of 1.068 decades.
trap_field = q * trapped_density / permittivity


def tunnel_action(energy, field):
    return 4 * np.sqrt(2 * mass) * energy**1.5 / (3 * hbar * q * field)


def tunnel_factor(field):
    if field <= 0:
        return 1.0
    scale = tunnel_action(kT, field)**(-2 / 3)
    upper = min(trap_depth / kT / scale, 40.0)
    return 1 + scale * quad(lambda w: np.exp(scale * w - w**1.5),
                            0, upper)[0]


test_energy = 0.02 * q
barrier_length = test_energy / (q * trap_field)
action_integral = 2 * barrier_length / hbar * np.sqrt(
    2 * mass * test_energy) * quad(lambda y: np.sqrt(1 - y), 0, 1)[0]
assert abs(action_integral / tunnel_action(test_energy, trap_field) - 1) < 1e-6
plain_integral = quad(lambda s: np.exp(s - tunnel_action(s * kT, trap_field)),
                      0, trap_depth / kT, points=[0.5, 2, 5], limit=200)[0]
assert abs(1 + plain_integral - tunnel_factor(trap_field)) < 1e-6
start_factor = tunnel_factor(trap_field)
static_factor = tunnel_factor(static_field)

grid = np.linspace(0, 1, 61)      # filled fraction to the power 2/3
factor_curve = CubicSpline(
    grid, [tunnel_factor(trap_field * g**1.5) for g in grid])
fading_filled = integrate_occupation(
    lambda f: rate * float(factor_curve(max(f, 0.0)**(2 / 3))),
    0.0, 1.0, times, tau)
fading_peak, _, fading_width = measure_peak(times, -fading_filled)
assert fading_peak < tau and fading_width > width

# Barrier lowering for a centre that is positive when empty, straight along
# the field; averaged over all directions the rate factor is only about 2.5
lowering = np.sqrt(q * trap_field / (np.pi * permittivity))   # in volts
barrier = minimize_scalar(
    lambda nm: q / (4 * np.pi * permittivity * nm * 1e-9)
    + trap_field * nm * 1e-9, bounds=(0.5, 100), method="bounded",
    options={"xatol": 1e-8})
assert abs(barrier.fun / lowering - 1) < 1e-6
lowering_factor = np.exp(q * lowering / kT)

# Heating and drift speed
heating = thermal_resistance * drain_voltage * final_current
heated_ratio = emission_rate(temperature) / emission_rate(
    temperature + heating)
drift_field = (drain_voltage * channel_resistance / total_resistance
               / channel_length)
speed_ratio = mobility * drift_field / saturation_velocity

print("UNIVERSAL SHAPE")
print(f"early half-height point t/tau: {x_early:.5f}")
print(f"late half-height point t/tau: {x_late:.5f}")
print(f"ratio of half-height times: {x_late / x_early:.3f}")
print(f"full width at half maximum: {width:.4f} decades")
print(f"early side, late side: {early_side:.4f}, {late_side:.4f} decades")
print(f"peak height / amplitude: {np.log(10) / np.e:.4f} per decade")
print(f"numerical peak time / tau: {numerical_peak / tau:.5f}")
print(f"numerical width: {numerical_width:.4f} decades")
print("INPUTS (rough typical values)")
print(f"temperature: {temperature:.0f} K")
print(f"trap depth: {trap_depth / q:.2f} eV")
print(f"capture cross-section: {cross_section * 1e4:.1e} cm2")
print(f"electron mass ratio: {mass / const.m_e:.2f}")
print(f"relative permittivity: {permittivity / const.epsilon_0:.1f}")
print(f"channel sheet density: {channel_density / 1e4:.1e} cm^-2")
print(f"initial trapped density: {trapped_density / 1e4:.1e} cm^-2")
print(f"mobility: {mobility * 1e4:.0f} cm2/Vs")
print(f"channel length: {channel_length * 1e9:.0f} nm")
print(f"both contacts: {contact_resistance * 1e3:.2f} ohm mm")
print(f"drain voltage: {drain_voltage:.2f} V")
print("EXAMPLE RESULTS")
print(f"emission rate: {rate:.2f} s^-1")
print(f"trap lifetime at {temperature:.0f} K: {tau * 1e3:.2f} ms")
print(f"half-recovery time: {tau * np.log(2) * 1e3:.2f} ms")
print(f"early half-height time: {x_early * tau * 1e3:.2f} ms")
print(f"late half-height time: {x_late * tau * 1e3:.2f} ms")
print(f"lifetime at {hot_temperature:.0f} K: {tau_hot * 1e3:.4f} ms")
print(f"channel resistance: {channel_resistance * 1e3:.3f} ohm mm")
print(f"final current: {final_current:.2f} mA/mm")
print(f"current amplitude A: {amplitude:.4f} mA/mm")
print(f"peak slope: {peak_height:.4f} mA/mm per decade")
print("NEGLECTED EFFECTS")
print(f"full circuit, peak time / tau: {circuit_peak / tau:.4f}")
print(f"full circuit, width: {circuit_width:.4f} decades")
print(f"thermal resistance: {thermal_resistance * 1e3:.0f} K mm/W")
print(f"self-heating: {heating:.3f} K")
print(f"lifetime ratio, heated/unheated: {heated_ratio:.4f}")
print(f"saturation velocity: {saturation_velocity * 100:.1e} cm/s")
print(f"low-field drift speed / saturation: {speed_ratio:.4f}")
print(f"density where capture = emission: {balance_density / 1e6:.2e} cm^-3")
print(f"trap energy spread (std. dev.): {energy_spread / q:.3f} eV")
print(f"with spread, peak time / tau: {spread_peak / tau:.3f}")
print(f"with spread, width: {spread_width:.3f} decades")
print(f"largest field of smooth trapped sheet: {trap_field / 1e8:.4f} MV/cm")
print(f"initial semiclassical factor (far too high): {start_factor:.3f}")
print(f"fading field (overstated), peak time / tau: {fading_peak / tau:.3f}")
print(f"fading field (overstated), width: {fading_width:.3f} decades")
print(f"static test field: {static_field / 1e8:.2f} MV/cm")
print(f"static-field semiclassical factor (far too high): {static_factor:.2f}")
print(f"Poole-Frenkel lowering if charged: {lowering:.4f} eV")
print(f"Poole-Frenkel factor if charged, along field only: {lowering_factor:.2f}")
print("every check passed")
```

Printed output:

```
UNIVERSAL SHAPE
early half-height point t/tau: 0.23196
late half-height point t/tau: 2.67835
ratio of half-height times: 11.547
full width at half maximum: 1.0625 decades
early side, late side: 0.6346, 0.4279 decades
peak height / amplitude: 0.8471 per decade
numerical peak time / tau: 1.00001
numerical width: 1.0625 decades
INPUTS (rough typical values)
temperature: 300 K
trap depth: 0.55 eV
capture cross-section: 1.0e-15 cm2
electron mass ratio: 0.20
relative permittivity: 9.0
channel sheet density: 8.0e+12 cm^-2
initial trapped density: 2.0e+11 cm^-2
mobility: 1500 cm2/Vs
channel length: 5000 nm
both contacts: 1.00 ohm mm
drain voltage: 0.20 V
EXAMPLE RESULTS
emission rate: 31.11 s^-1
trap lifetime at 300 K: 32.15 ms
half-recovery time: 22.28 ms
early half-height time: 7.46 ms
late half-height time: 86.11 ms
lifetime at 400 K: 0.0886 ms
channel resistance: 2.601 ohm mm
final current: 55.55 mA/mm
current amplitude A: 1.0030 mA/mm
peak slope: 0.8496 mA/mm per decade
NEGLECTED EFFECTS
full circuit, peak time / tau: 0.9949
full circuit, width: 1.0647 decades
thermal resistance: 10 K mm/W
self-heating: 0.111 K
lifetime ratio, heated/unheated: 0.9914
saturation velocity: 1.5e+07 cm/s
low-field drift speed / saturation: 0.0289
density where capture = emission: 1.29e+09 cm^-3
trap energy spread (std. dev.): 0.020 eV
with spread, peak time / tau: 0.832
with spread, width: 1.353 decades
largest field of smooth trapped sheet: 0.0402 MV/cm
initial semiclassical factor (far too high): 1.591
fading field (overstated), peak time / tau: 0.678
fading field (overstated), width: 1.190 decades
static test field: 0.10 MV/cm
static-field semiclassical factor (far too high): 2.55
Poole-Frenkel lowering if charged: 0.0507 eV
Poole-Frenkel factor if charged, along field only: 7.12
every check passed
```
